Free flights across scattering-rate boundaries with one random number, part 1

(Sections cited here and not found follow in the second part.)

## First half: the law of the flight and the random number

A carrier in a Monte Carlo transport calculation moves in a given field until it scatters. This motion is its free flight. Between scatterings the wavevector and position follow a deterministic trajectory, so the energy at time t after the start of the flight is known in advance. The total scattering rate is a function of the state, and the trajectory turns it into a function of time, Γ(t).

Suppose that Γ takes a constant value in each of several regions of state space, for instance below and above a threshold energy. The trajectory crosses region boundaries at times t₁ < t₂ < …, and t₀ = 0 is the start. The stretch from tⱼ₋₁ to tⱼ is called segment j, and its rate is Γⱼ. A carrier that leaves a region and later returns to it begins a new segment with the old rate.

Three assumptions hold throughout this half.

- The chance of scattering in the next short interval depends on the present state alone, not on how long the flight has lasted.
- The crossing times are fixed by the trajectory. The random number that decides when the flight ends has no influence on them.
- There are finitely many crossings, and the rate of the last segment is positive. All other rates are positive too, until part (f) allows a zero.

A random number r, uniform between 0 and 1, is drawn at the start. If the first rate held for ever, the flight would end at the provisional time

τ = −ln r / Γ₁.

If τ is later than t₁, the carrier reaches the first boundary and this time can no longer be taken at face value. The problem is to find what must be done with it.

### (a) What is the probability S(t) that the carrier has not scattered by time t?

**Solution.** The rate Γ(t) is defined by the statement that a carrier still in flight at t scatters before t + dt with probability Γ(t) dt, up to terms that vanish faster than dt. To be in flight at t + dt, the carrier must be in flight at t and then escape scattering during dt. Because the second event doesn't depend on the past, the probabilities multiply:

S(t + dt) = S(t) [1 − Γ(t) dt].

Subtract S(t), divide by dt and let dt go to zero:

dS/dt = −Γ(t) S(t).

Division by S gives d(ln S)/dt = −Γ(t). At the start no scattering has taken place, so S(0) = 1 and ln S(0) = 0. Integration from 0 to t yields

S(t) = exp[−H(t)], with H(t) = ∫₀ᵗ Γ(t′) dt′.

At a boundary Γ jumps, and the derivative of S jumps with it. S itself is continuous, because an interval of vanishing length contributes nothing to the integral. The solution on one side therefore joins that on the other without a further condition.

H is a pure number, the integrated rate. It is the number of scatterings that a process with this rate would produce on average up to time t, if the trajectory went on undisturbed after each one. For a piecewise-constant rate it is a broken straight line. In segment j,

H(t) = H(tⱼ₋₁) + Γⱼ (t − tⱼ₋₁).

### (b) How does one uniform number r give an end time T with this survival law?

**Solution.** Define T by the equation

H(T) = −ln r.

With positive rates H rises strictly and continuously from H(0) = 0. It grows without limit, since the last segment has a constant positive rate. The right-hand side is positive for r between 0 and 1, so there is one solution T and the flight ends at a finite time.

The law of T follows from a chain of equivalent statements. Because H rises strictly, T > t means the same as H(T) > H(t). By the definition of T this is −ln r > H(t). Multiplication by −1 reverses the inequality to ln r < −H(t), and the exponential function, which is increasing, gives r < exp[−H(t)] = S(t). A uniform number lies below S(t) with probability S(t), hence

P(T > t) = P(r < S(t)) = S(t).

This is the law found in part (a). For a single constant rate, H(T) = Γ₁T, and T is the provisional time τ.

The number −ln r can be read as a budget. The flight spends it at the rate Γ(t) and ends when nothing is left. High rates spend it quickly and low rates slowly, but the budget itself is set once, at the start.

### (c) The carrier reaches t₁ with provisional time left. When does the flight end if no further boundary intervenes?

**Solution.** Let s be the provisional time left at the boundary:

s = τ − t₁ = −ln r / Γ₁ − t₁.

Up to t₁ the flight has spent H(t₁) = Γ₁t₁. The unspent budget is

−ln r − Γ₁t₁ = Γ₁ (−ln r / Γ₁ − t₁) = Γ₁ s.

From now on the budget is spent at the rate Γ₂. Let s′ be the true time left. The end condition of part (b) is H(t₁ + s′) = −ln r, which reads

Γ₁t₁ + Γ₂s′ = −ln r.

Move Γ₁t₁ to the right and insert the unspent budget:

Γ₂s′ = Γ₁s,

s′ = s Γ₁/Γ₂.

The time left is therefore multiplied by the old rate divided by the new one, and the random number is kept. Since this T solves H(T) = −ln r, part (b) guarantees that it has the right distribution. No approximation has been made beyond the assumptions at the head of the problem.

The direction of the ratio agrees with the physics. On entry into a region of weaker scattering, Γ₂ < Γ₁, the time left grows. If the new rate is very large, s′ tends to zero and the flight ends just behind the boundary. If the two rates are equal, nothing changes, as must be the case for a boundary that has no effect.

Only the part of the time that lies beyond the boundary is rescaled. Multiplying the whole of τ by the ratio would also alter the time already flown, during which the old rate really did apply.

### (d) Does the rule survive any number of crossings, including returns to an earlier region?

**Solution.** Let sⱼ be the time left just after crossing j, computed with the new rate Γⱼ₊₁. The claim is that

Γⱼ₊₁ sⱼ = −ln r − H(tⱼ).

For j = 1 this was shown in part (c). Suppose that it holds for some j and that the carrier reaches the next boundary at tⱼ₊₁. The time left just before that boundary is sⱼ − (tⱼ₊₁ − tⱼ). Rescaling gives

sⱼ₊₁ = [sⱼ − (tⱼ₊₁ − tⱼ)] Γⱼ₊₁/Γⱼ₊₂.

Multiply by Γⱼ₊₂ and use the claim for j:

Γⱼ₊₂ sⱼ₊₁ = Γⱼ₊₁sⱼ − Γⱼ₊₁(tⱼ₊₁ − tⱼ)
= −ln r − H(tⱼ) − Γⱼ₊₁(tⱼ₊₁ − tⱼ)
= −ln r − H(tⱼ₊₁).

The last line uses the fact that H grows by Γⱼ₊₁(tⱼ₊₁ − tⱼ) over the segment. So the claim holds for j + 1, and by induction for every crossing. When the flight ends in some segment, the whole budget has been spent, which is H(T) = −ln r once more.

A return to the first region shows how the rule works. Let the carrier enter region 2 with time s left, stay there for a duration d, and go back to the rate Γ₁. The two rescalings give

(s Γ₁/Γ₂ − d) Γ₂/Γ₁ = s − d Γ₂/Γ₁.

The two ratios cancel in the first term. What remains of the excursion is its cost: a stay of length d uses up as much budget as a time dΓ₂/Γ₁ in the first region.

The proof uses Γ as a function of time and nothing else about its origin. The boundary may lie in energy, as in the example below, or in position, as at a junction between two materials. If the carrier may be reflected or otherwise randomly redirected there, the outcome can be decided by a separate random number, independent of r. The trajectory after this event must be found before the next crossing time is known.

### (e) What does r still tell us at the boundary? Which alternatives to the rule are right, and which are wrong?

**Solution.** A carrier that has reached t₁ is known to have r < S₁, where S₁ = S(t₁) = exp(−Γ₁t₁). Its number is no longer uniform between 0 and 1. Consider instead u = r/S₁. For any x between 0 and 1,

P(u < x given r < S₁) = P(r < xS₁)/P(r < S₁) = xS₁/S₁ = x.

Thus u is uniform between 0 and 1. Now write the rescaled time in terms of u. Because ln S₁ = −Γ₁t₁,

s′ = (−ln r − Γ₁t₁)/Γ₂ = (−ln r + ln S₁)/Γ₂ = −ln u / Γ₂.

This is the ordinary formula for a flight that starts at the boundary with rate Γ₂. Rescaling the time does the same work as normalising the random number.

It follows that a fresh uniform number may be drawn at the boundary in place of u. The individual flight then ends at a different time, but the distribution is the same. The fresh draw is valid but unnecessary, and it costs another random number and another logarithm.

Three other procedures are wrong. The first two do no harm if Γ₁ and Γ₂ are equal, but the third is wrong even then. To see what they do, note that s = −ln u / Γ₁ is exponentially distributed with rate Γ₁ among the carriers that reach the boundary.

*Leaving s unchanged.* The carrier then scatters in region 2 with the rate Γ₁ of the region it has left.

*Using the inverse ratio.* The time left is sΓ₂/Γ₁ = −ln u · Γ₂/Γ₁². This is exponential with rate Γ₁²/Γ₂, which errs from Γ₂ in the same direction as Γ₁ does, and further.

*Starting again with the old r.* The time left is set to −ln r / Γ₂. With r = uS₁ this becomes

−ln r / Γ₂ = −ln u / Γ₂ + Γ₁t₁/Γ₂.

The first term is correct. The second is a dead time after the boundary during which no carrier can scatter. It arises because the budget spent before the boundary is handed back.

### (f) What is the mean flight time, and what happens if a rate is zero or a crossing is noticed late?

**Solution.** The probability density of the end time is −dS/dt. Integration by parts gives the mean:

⟨T⟩ = ∫₀^∞ t (−dS/dt) dt = −[t S]₀^∞ + ∫₀^∞ S dt = ∫₀^∞ S dt.

The bracket vanishes at t = 0 because of the factor t, and at infinity because S falls exponentially in the last segment. Within segment j, S starts from Sⱼ₋₁ = S(tⱼ₋₁) and decays with the rate Γⱼ. Its integral over the segment is

∫ Sⱼ₋₁ exp[−Γⱼ(t − tⱼ₋₁)] dt = (Sⱼ₋₁ − Sⱼ)/Γⱼ.

Hence

⟨T⟩ = Σⱼ (Sⱼ₋₁ − Sⱼ)/Γⱼ,

with S₀ = 1 and S = 0 at the end of the last segment.

*A zero rate.* If Γ₂ = 0, the ratio Γ₁/Γ₂ is infinite. This is correct inside region 2, where the flight can't end. On leaving it, however, the next rescaling multiplies an infinite time by zero, and the information is lost. The remedy is to carry the unspent budget −ln r − H(t) instead of a time. It stays constant through the region and is divided by the new rate on exit. The proof of part (b) needs one small change: H now has a flat stretch, and H(T) = −ln r has many solutions if −ln r equals the height of that stretch. This happens for a single value of r, which has probability zero. In the sum for ⟨T⟩, a segment with zero rate contributes Sⱼ₋₁(tⱼ − tⱼ₋₁), because S stays constant there.

*A late crossing.* A code that moves carriers in time steps may notice the boundary at t₁ + δ instead of t₁. Suppose that τ > t₁ + δ, so the carrier is still in flight then, and that the flight ends in segment 2 with either treatment. The exact and the late end times are

T = t₁ + (τ − t₁) Γ₁/Γ₂,

T_late = t₁ + δ + (τ − t₁ − δ) Γ₁/Γ₂.

Their difference is

T_late − T = δ (1 − Γ₁/Γ₂).

On entry into a region of much lower rate the error is a multiple of δ, because budget spent too fast for a short time would have lasted much longer at the low rate. If Γ is the true scattering rate, the crossing should therefore be located on the trajectory itself. Part (j) takes up the case in which Γ is only an upper bound on the true rate.

## Second half: an electron in gallium arsenide

The following results are taken over. Γ(t) is the total rate along the trajectory, constant in each segment between crossing times t₁, t₂, …; H(t) is its time integral; and S(t) = exp[−H(t)] is the survival probability, with S₁ and S₂ its values at the crossings. A flight with random number r ends when H(T) = −ln r. At a boundary the time left is multiplied by Γ_old/Γ_new, and r is kept. The mean flight time is the sum over segments of the loss of S divided by the rate.

The example is an electron in the central conduction valley of GaAs, with rough typical parameters: effective mass m = 0.067 free-electron masses, nonparabolicity α = 0.6 per eV, and a uniform field of 50 kV/cm. Near 0.30 eV above the valley minimum, scattering into the higher valleys sets in. The total rate is taken as 0.010 per fs (1.0 × 10¹³ per second) below this energy and 0.050 per fs (5.0 × 10¹³ per second) above it. These two values are upper bounds on the model rate of part (j), which also shows how the difference is made good. They aren't shown to bound the rate in real GaAs at all energies. Wherever the real rate exceeds the upper value, a transport code needs a higher bound, either by a further step or by a larger upper value.

### (g) The electron starts with wavevector 0.72 per nm across the force and −0.45 per nm along it. When does it cross the boundary?

**Solution.** The positive direction is that of the force, so the electron starts by moving against the force and is slowed down. The equation of motion ħ dk/dt = force leaves the transverse component alone and makes the parallel one grow linearly:

k∥(t) = −0.45 + 0.007596 t (k in 1/nm, t in fs).

The energy E follows from the dispersion relation

E(1 + αE) = A k², with A = ħ²/2m = 0.56865 eV nm².

Write g = Ak². The quadratic equation αE² + E − g = 0 has the positive root

E = [−1 + √(1 + 4αg)]/(2α) = 2g/[1 + √(1 + 4αg)].

The second form comes from multiplying numerator and denominator by 1 + √(1 + 4αg). At the start, k² = 0.72² + 0.45² = 0.7209 per nm², so g = 0.4099 eV and E = 0.3404 eV. The energy is lowest when k∥ = 0, at t = 0.45/0.007596 = 59.24 fs. There g = 0.56865 × 0.5184 = 0.2948 eV and E = 0.2556 eV. The electron thus begins above the boundary, sinks below it and rises above it again.

At the boundary, E(1 + αE) = 0.30 × 1.18 = 0.354 eV. The parallel component there satisfies

k∥² = 0.354/0.56865 − 0.5184 = 0.1041 per nm²,

k∥ = ±0.3227 per nm.

The negative value is reached first:

t₁ = (0.45 − 0.3227)/0.007596 = 16.76 fs,

t₂ = (0.45 + 0.3227)/0.007596 = 101.72 fs.

The three segments have rates 0.050, 0.010 and 0.050 per fs, and the middle one lasts 84.96 fs.

The rescaling rule is now proved for any number of crossings, and the example electron is known to cross the boundary at 16.76 and 101.72 fs. It remains to follow its flight for a given random number, find the mean flight time and the errors of the wrong rules, recover a continuously varying rate from the bounds, and compare the example with real GaAs.
